# The 1/N background of Steinhardt bond-order parameters for random bonds: a program that tests the result

```python
"""
Result under test: for N independent, isotropic unit bond vectors u_i,
    mean(Q_l^2) = 1/N  for every integer l >= 1,
where q_lm = (1/N) sum_i Y_lm(u_i) and
    Q_l^2 = 4 pi/(2l+1) sum_m |q_lm|^2   (Steinhardt parameter squared).
Also tested: the variance 2(N-1)/(N^3 (2l+1)), and the partial-order law
    mean(Q_l^2) = 1/N + A_l^2 (Q_ideal^2 - 1/N),  A_l = mean P_l(cos tilt),
for independent, axially symmetric tilts of the bonds of an ideal shell.
Example: the twelve-neighbour shell of fcc aluminium. Lengths are in nm.
"""
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import eval_legendre, lpmv
from scipy.stats import chi2

rng = np.random.default_rng(20240)


def normalize(vectors):
    return vectors / np.linalg.norm(vectors, axis=-1, keepdims=True)


def steinhardt_sq(l, bonds):
    """Q_l^2 from spherical harmonics; bonds has shape (..., N, 3)."""
    cos_theta = np.clip(bonds[..., 2], -1.0, 1.0)
    phi = np.arctan2(bonds[..., 1], bonds[..., 0])
    total = 0.0
    for m in range(l + 1):
        norm = math.sqrt((2 * l + 1) / (4 * math.pi)
                         * math.factorial(l - m) / math.factorial(l + m))
        y = norm * lpmv(m, l, cos_theta) * np.exp(1j * m * phi)
        # negative m contributes the same modulus as positive m
        total = total + (1 if m == 0 else 2) * np.abs(y.mean(axis=-1)) ** 2
    return 4 * math.pi / (2 * l + 1) * total


def legendre_sq(l, bonds):
    """Q_l^2 from the double sum of Legendre polynomials."""
    cosines = np.einsum('...id,...jd->...ij', bonds, bonds)
    return eval_legendre(l, np.clip(cosines, -1, 1)).mean(axis=(-2, -1))


def variance_formula(l, n):
    return 2 * (n - 1) / (n ** 3 * (2 * l + 1))


# ---- Addition theorem on arbitrary shells, and the excluded case l = 0
trial_shells = normalize(rng.normal(size=(20, 7, 3)))
for l in range(0, 9):
    assert np.allclose(steinhardt_sq(l, trial_shells),
                       legendre_sq(l, trial_shells), atol=1e-11)
assert np.allclose(steinhardt_sq(0, trial_shells), 1.0)

# ---- Mean and variance by product quadrature over all bond directions
largest_quadrature_error = 0.0
for l in range(1, 5):
    z, wz = np.polynomial.legendre.leggauss(l + 1)
    angles = 2 * np.pi * np.arange(2 * l + 1) / (2 * l + 1)
    zz, pp = np.meshgrid(z, angles, indexing='ij')
    rho = np.sqrt(1 - zz ** 2)
    nodes = np.stack([rho * np.cos(pp), rho * np.sin(pp), zz], axis=-1)
    nodes = nodes.reshape(-1, 3)
    weights = np.repeat(wz / 2, 2 * l + 1) / (2 * l + 1)
    for n in (1, 2, 3):
        index = np.array(list(itertools.product(range(len(nodes)), repeat=n)))
        w = weights[index].prod(axis=1)
        q2 = steinhardt_sq(l, nodes[index])
        mean = np.sum(w * q2)
        variance = np.sum(w * (q2 - mean) ** 2)
        error = max(abs(mean - 1 / n), abs(variance - variance_formula(l, n)))
        largest_quadrature_error = max(largest_quadrature_error, error)
assert largest_quadrature_error < 1e-10

# ---- Random twelve-bond shells
N = 12
samples = 20000
random_shells = normalize(rng.normal(size=(samples, N, 3)))
random_q2 = {}
for l in (1, 2, 4, 6):
    q2 = steinhardt_sq(l, random_shells)
    random_q2[l] = q2
    # five standard errors of the sampled mean
    assert abs(q2.mean() - 1 / N) < 5 * q2.std() / math.sqrt(samples)
    # sampling error of the variance is below two per cent
    assert abs(q2.var() / variance_formula(l, N) - 1) < 0.08

# ---- Ideal fcc shell, checked against counted bond angles
fcc = normalize(np.array([v for v in itertools.product((-1, 0, 1), repeat=3)
                          if sum(map(abs, v)) == 2], dtype=float))
assert len(fcc) == N
angle_counts = {1.0: 1, 0.5: 4, 0.0: 2, -0.5: 4, -1.0: 1}
fcc_q2 = {}
for l in (4, 6):
    fcc_q2[l] = float(steinhardt_sq(l, fcc))
    counted = sum(k * eval_legendre(l, c) for c, k in angle_counts.items()) / N
    assert abs(fcc_q2[l] - counted) < 1e-12

# ---- Large-N chi-square estimate of the fraction above the fcc Q4
fraction_q4 = np.mean(random_q2[4] > fcc_q2[4])
fraction_q4_chi2 = chi2.sf(N * 9 * fcc_q2[4], 9)
# finite-N corrections of a few per cent are expected at N = 12
assert abs(fraction_q4 - fraction_q4_chi2) < 0.03
separation_q6 = (fcc_q2[6] - 1 / N) / math.sqrt(variance_formula(6, N))

# ---- Bonds counted from both ends
both_ends = np.concatenate([trial_shells, -trial_shells], axis=1)
for l in (4, 6):
    assert np.allclose(steinhardt_sq(l, both_ends),
                       steinhardt_sq(l, trial_shells))
for l in (1, 3):
    assert np.allclose(steinhardt_sq(l, both_ends), 0, atol=1e-12)


# ---- Partial order: Gaussian displacement of each neighbour
def tilt_factor(l, relative_sigma):
    """Mean P_l(cos tilt); relative_sigma = displacement / bond length."""
    x, wx = np.polynomial.hermite_e.hermegauss(40)
    t, wt = np.polynomial.laguerre.laggauss(40)
    along = 1 + relative_sigma * x[:, None]
    cos_tilt = along / np.sqrt(along ** 2 + 2 * relative_sigma ** 2 * t)
    w = wx[:, None] / math.sqrt(2 * math.pi) * wt
    return float(np.sum(w * eval_legendre(l, cos_tilt)))


def partial_order_sq(l, relative_sigma):
    return 1 / N + tilt_factor(l, relative_sigma) ** 2 * (fcc_q2[l] - 1 / N)


test_sigma = 0.15
tilted = normalize(fcc + test_sigma * rng.normal(size=(samples, N, 3)))
tilted_mean = {}
for l in (4, 6):
    q2 = steinhardt_sq(l, tilted)
    tilted_mean[l] = q2.mean()
    assert (abs(q2.mean() - partial_order_sq(l, test_sigma))
            < 5 * q2.std() / math.sqrt(samples))
# disorder moves the two orders towards 1/N from opposite sides
assert fcc_q2[4] < tilted_mean[4] < 1 / N < tilted_mean[6] < fcc_q2[6]

# ---- Example inputs: rough typical values for aluminium
lattice_nm = 0.405
closest_nm = 0.24
temperature = 300.0
debye_temperature = 400.0
mass = 26.98 * const.atomic_mass
bond_nm = lattice_nm / math.sqrt(2)

# ---- Pooling bonds until the rms floor is a tenth of the fcc Q4
bonds_needed = math.ceil(1 / (0.01 * fcc_q2[4]))
atoms_needed = bonds_needed / (N / 2)
edge_nm = (atoms_needed * lattice_nm ** 3 / 4) ** (1 / 3)


# ---- Neglected effect 1: neighbours exclude each other
def excluded_shells(start, cos_limit, sweeps, orders):
    """Metropolis sampling of bonds whose mutual cosines stay below a limit."""
    shells = start.copy()
    chains, n, _ = shells.shape
    records = {l: [] for l in orders}
    for sweep in range(sweeps):
        for k in range(n):
            trial = normalize(shells[:, k] + 0.25 * rng.normal(size=(chains, 3)))
            overlap = np.einsum('cnd,cd->cn', shells, trial) > cos_limit
            overlap[:, k] = False
            accepted = ~overlap.any(axis=1)
            shells[accepted, k] = trial[accepted]
        if sweep >= sweeps // 2 and sweep % 20 == 0:
            for l in orders:
                records[l].append(legendre_sq(l, shells))
    return {l: np.array(records[l]) for l in orders}


excluded_angle = 2 * math.asin(closest_nm / (2 * bond_nm))
cos_limit = math.cos(excluded_angle)

# two bonds: the sampler must reproduce a one-dimensional integral
pair_start = np.tile(np.array([[0.0, 0, 1], [0, 0, -1]]), (2000, 1, 1))
pair_result = excluded_shells(pair_start, cos_limit, 600, (4, 6))
for l in (4, 6):
    integral = quad(lambda x: eval_legendre(l, x), -1, cos_limit)[0]
    expected = 0.5 + 0.5 * integral / (1 + cos_limit)
    # statistical error is near 0.001
    assert abs(pair_result[l].mean() - expected) < 0.008

golden = (1 + math.sqrt(5)) / 2
icosahedron = normalize(np.array(
    [p for a in (-1, 1) for b in (-golden, golden)
     for p in ((0, a, b), (a, b, 0), (b, 0, a))], dtype=float))
half = 1000
shell_start = np.concatenate([np.tile(fcc, (half, 1, 1)),
                              np.tile(icosahedron, (half, 1, 1))])
excluded = excluded_shells(shell_start, cos_limit, 600, (4, 6))
start_difference = {}
for l in (4, 6):
    start_difference[l] = abs(excluded[l][:, :half].mean()
                              - excluded[l][:, half:].mean())
    # both starting structures must lead to the same average
    assert start_difference[l] < 0.006

# ---- Neglected effect 2: thermal vibration, Debye model
debye_integral = quad(lambda x: x / math.expm1(x) if x > 0 else 1.0,
                      0, debye_temperature / temperature)[0]
u_squared = (3 * const.hbar ** 2 / (mass * const.k * debye_temperature)
             * (0.25 + (temperature / debye_temperature) ** 2 * debye_integral))
u_nm = math.sqrt(u_squared) * 1e9
neighbour_motion = u_nm * rng.normal(size=(samples, N, 3))
centre_motion = u_nm * rng.normal(size=(samples, 1, 3))
thermal = normalize(bond_nm * fcc + neighbour_motion - centre_motion)
thermal_q2 = {l: steinhardt_sq(l, thermal).mean() for l in (4, 6)}
relative_thermal = math.sqrt(2) * u_nm / bond_nm

# ---- Neglected effect 3: equal mixture of coordination 11, 12 and 13
mixed_floor = np.mean([1 / n for n in (11, 12, 13)])

print(f"largest quadrature error, N=1-3, l=1-4: {largest_quadrature_error:.1e}")
print(f"coordination N: {N}")
print(f"random shells sampled: {samples}")
print(f"floor 1/N: {1 / N:.5f}")
print(f"rms floor 1/sqrt(N): {1 / math.sqrt(N):.4f}")
for l in (1, 2, 4, 6):
    print(f"random shells l={l}: mean Q^2 {random_q2[l].mean():.5f}, "
          f"sd {random_q2[l].std():.4f}, "
          f"formula sd {math.sqrt(variance_formula(l, N)):.4f}")
for l in (4, 6):
    print(f"random shells l={l}: mean Q {np.sqrt(random_q2[l]).mean():.4f}")
for l in (4, 6):
    print(f"ideal fcc l={l}: Q^2 {fcc_q2[l]:.5f}, Q {math.sqrt(fcc_q2[l]):.4f}")
print(f"random shells above fcc Q4, sampled: {100 * fraction_q4:.1f} %")
print(f"same, chi-square estimate: {100 * fraction_q4_chi2:.1f} %")
print(f"fcc Q6^2 above floor: {separation_q6:.2f} standard deviations")
print(f"random shells above fcc Q6: {np.sum(random_q2[6] > fcc_q2[6])}")
print(f"tilt test, displacement/bond length: {test_sigma:.2f}")
for l in (4, 6):
    print(f"tilt test l={l}: A {tilt_factor(l, test_sigma):.4f}, "
          f"sampled Q^2 {tilted_mean[l]:.5f}, "
          f"formula {partial_order_sq(l, test_sigma):.5f}")
print(f"Al lattice constant (rough): {lattice_nm:.3f} nm")
print(f"Al bond length: {bond_nm:.4f} nm")
print(f"distinct bonds for rms floor = fcc Q4/10: {bonds_needed}")
print(f"atoms in that region (surface bond losses ignored): {atoms_needed:.0f}")
print(f"edge of that region (cube): {edge_nm:.2f} nm")
print(f"closest approach (rough): {closest_nm:.2f} nm")
print(f"excluded bond angle: {math.degrees(excluded_angle):.1f} deg")
for l in (4, 6):
    q2 = excluded[l]
    print(f"excluding shells l={l}: mean Q^2 {q2.mean():.4f}, "
          f"rms Q {math.sqrt(q2.mean()):.3f}, sd of Q^2 {q2.std():.4f}")
    print(f"excluding shells l={l}: N * mean Q^2 {N * q2.mean():.2f}, "
          f"above fcc value {100 * np.mean(q2 > fcc_q2[l]):.2f} %")
    print(f"excluding shells l={l}: difference of starts "
          f"{start_difference[l]:.4f}")
print(f"temperature: {temperature:.0f} K")
print(f"Debye temperature (rough): {debye_temperature:.0f} K")
print(f"rms displacement per axis: {u_nm:.4f} nm")
for l in (4, 6):
    print(f"thermal fcc l={l}: A {tilt_factor(l, relative_thermal):.4f}, "
          f"rms Q formula "
          f"{math.sqrt(partial_order_sq(l, relative_thermal)):.4f}, "
          f"shared centre {math.sqrt(thermal_q2[l]):.4f}")
print(f"floor for N = 11, 12, 13 mixed: {mixed_floor:.5f}")
print(f"relative change from mixing: {100 * (N * mixed_floor - 1):.2f} %")
print("all tests passed")
```

Printed output:

```
largest quadrature error, N=1-3, l=1-4: 2.2e-16
coordination N: 12
random shells sampled: 20000
floor 1/N: 0.08333
rms floor 1/sqrt(N): 0.2887
random shells l=1: mean Q^2 0.08332, sd 0.0648, formula sd 0.0651
random shells l=2: mean Q^2 0.08343, sd 0.0508, formula sd 0.0505
random shells l=4: mean Q^2 0.08308, sd 0.0373, formula sd 0.0376
random shells l=6: mean Q^2 0.08317, sd 0.0312, formula sd 0.0313
random shells l=4: mean Q 0.2810
random shells l=6: mean Q 0.2833
ideal fcc l=4: Q^2 0.03646, Q 0.1909
ideal fcc l=6: Q^2 0.33008, Q 0.5745
random shells above fcc Q4, sampled: 92.4 %
same, chi-square estimate: 91.5 %
fcc Q6^2 above floor: 7.88 standard deviations
random shells above fcc Q6: 0
tilt test, displacement/bond length: 0.15
tilt test l=4: A 0.7971, sampled Q^2 0.05368, formula 0.05355
tilt test l=6: A 0.6223, sampled Q^2 0.17882, formula 0.17888
Al lattice constant (rough): 0.405 nm
Al bond length: 0.2864 nm
distinct bonds for rms floor = fcc Q4/10: 2743
atoms in that region (surface bond losses ignored): 457
edge of that region (cube): 1.97 nm
closest approach (rough): 0.24 nm
excluded bond angle: 49.5 deg
excluding shells l=4: mean Q^2 0.0219, rms Q 0.148, sd of Q^2 0.0091
excluding shells l=4: N * mean Q^2 0.26, above fcc value 7.07 %
excluding shells l=4: difference of starts 0.0000
excluding shells l=6: mean Q^2 0.1704, rms Q 0.413, sd of Q^2 0.0455
excluding shells l=6: N * mean Q^2 2.04, above fcc value 0.08 %
excluding shells l=6: difference of starts 0.0005
temperature: 300 K
Debye temperature (rough): 400 K
rms displacement per axis: 0.0103 nm
thermal fcc l=4: A 0.9744, rms Q formula 0.1970, shared centre 0.1919
thermal fcc l=6: A 0.9471, rms Q formula 0.5520, shared centre 0.5485
floor for N = 11, 12, 13 mixed: 0.08372
relative change from mixing: 0.47 %
all tests passed
```
